Vacancy diffusion on a chain with two sites and two saddles

A single oxygen vacancy moves on a chain A–B–A–B… in which the sites A and B have energies E_A and E_B. Saddle 1, of energy S1, separates an A site from the B site at distance a on its right. Saddle 2, of energy S2, separates that B site from the next A site, a further distance b away. The repeat length is L = a + b. With

w_i = exp(−E_i/kT), c_s = ν_s exp(−S_s/kT), Z = w_A + w_B,

where ν_s is the attempt frequency at saddle s, the long-range diffusivity is

D = L² / [Z (1/c1 + 1/c2)].

If S2 > S1 and E_A < E_B, and the attempt frequencies are fixed, this tends at low temperature to

D_low = L² ν2 exp[−(S2 − E_A)/kT].

The higher saddle then sets the rate of transport, and its height is counted from the lower site, even though the vacancy may cross it from the upper one. "Low temperature" means that kT is small compared with S2 − S1 and E_B − E_A, while the hops are still classical and thermally activated. If ν2 > ν1, T must also be well below the temperature T* derived further on, at which the two saddles limit transport equally. The statement also requires that no parallel path avoids the higher saddle.

The derivation starts from the hop rates. A vacancy on site i crosses an adjacent saddle s at the rate

k_is = ν_s exp[−(S_s − E_i)/kT] = c_s/w_i.

All energies share one zero. Each hop is taken to be independent of the previous ones, which requires barriers well above kT, so that the vacancy equilibrates in its site between hops. Differences in site entropy can be absorbed in the rates and occupations by reading the site energies as free energies; the activation energy derived below then contains only their energy parts, without the entropy terms. The rates satisfy

w_A k_As = w_B k_Bs = c_s,

which is detailed balance: in equilibrium the occupations are p_i = w_i/Z, and each saddle is crossed equally often in both directions, at the rate c_s/Z per vacancy.

Consider now the mean time τ that a vacancy starting on an A site at x = 0 needs to reach one of the equivalent sites at x = ±nL, with n a positive integer. Let independent walkers be injected at x = 0, one per unit time, and removed on reaching either end. In the steady state the mean number of walkers present equals the injection rate times the mean lifetime, so it equals τ. Let N_i be the mean number on site i, and define y_i = N_i/w_i. The net flow from site i to its neighbour j over saddle s is

N_i k_is − N_j k_js = c_s (y_i − y_j).

This is Ohm's law with potential y and resistance 1/c_s. Between the source and either end the flow is conserved, so resistances in series add. One cell has the resistance

R = 1/c1 + 1/c2,

and each side of the source has the resistance nR. Since y = 0 at both ends, the two sides carry equal flows of 1/2, and the potential at the source is nR/2.

Let r(x) be the resistance between 0 and a site x, with 0 ≤ x < nL. Subtracting the potential drop from the source gives

y(x) = (nR − r(x))/2.

The site x − nL lies on the left side. By periodicity, the resistance between the left end and this site is also r(x), so

y(x − nL) = r(x)/2.

The two values add up to nR/2, whatever x is. The sites x and x − nL are of the same type and have the same weight, so the total population is nR/2 times the sum of the weights in n cells:

τ = (nZ)(nR/2) = n² Z R/2.

Each exit ends on an A site, from which the process can start afresh. Successive exits therefore form a walk with independent steps ±nL of equal probability. After M steps the mean square displacement is M(nL)², and for large M the elapsed time approaches Mτ. Setting the mean square displacement equal to 2Dt gives

D = (nL)²/(2τ) = L²/(Z R),

which is the stated diffusivity. It depends on a and b through their sum alone. The factor Z describes how the vacancy shares its time between the sites, and R describes how hard it is to pass both saddles in succession.

Nothing in the argument needs just two sites per period. For a periodic chain of any finite number of sites with total period L_tot, summing over one period gives

D = L_tot² / [(Σ_i w_i)(Σ_s 1/c_s)].

To find the low-temperature limit of the two-site chain, take the largest term out of each factor:

Z = w_A (1 + w_B/w_A), R = (1/c2)(1 + c2/c1).

Since L²c2/w_A = D_low, it follows that

D/D_low = 1/[(1 + c2/c1)(1 + w_B/w_A)].

The two corrections contain

c2/c1 = (ν2/ν1) exp[−(S2 − S1)/kT], w_B/w_A = exp[−(E_B − E_A)/kT].

Both vanish as T falls if S2 > S1 and E_B > E_A. If the saddles are equal in energy and attempt frequency, the first bracket stays at 2: both saddles limit transport equally. If the sites are equal in energy, the second bracket stays at 2, because the vacancy spends half its time on each. In either case the activation energy keeps its limiting form and the prefactor is halved.

The degree to which each saddle controls the transport can be made quantitative. From ln D = 2 ln L − ln Z − ln R and ∂(1/c_s)/∂S_s = (1/c_s)/kT, at fixed T, site energies and other saddle energy,

−kT ∂ln D/∂S_s = (1/c_s)/R ≡ x_s, x1 + x2 = 1.

The share x_s is the fraction of the cell's resistance that lies at saddle s. The activation energy is the negative slope of ln D against β = 1/kT. For attempt frequencies and energies independent of temperature,

∂ln R/∂β = x1 S1 + x2 S2, ∂ln Z/∂β = −(p_A E_A + p_B E_B),

and therefore

E_act = x1 S1 + x2 S2 − p_A E_A − p_B E_B.

The saddle energies are averaged with the resistance shares and the site energies with the occupations. At low temperature this becomes S2 − E_A.

Prefactors can upset the order. The two resistances are equal when c1 = c2. If ν2 > ν1, this happens at

T* = (S2 − S1)/[k ln(ν2/ν1)].

Above T* the lower saddle is the larger resistance, because its small attempt frequency outweighs its lower energy. The higher saddle takes over below T*.

The lower saddle still matters for motion over short times. Start the vacancy from equilibrium, let x be its displacement, and let m_A and m_B be the contributions to the mean displacement from the cases in which the vacancy is then on A or on B, so that ⟨x⟩ = m_A + m_B. The mean displacement stays zero, since the mean drift is

p_A(ak_A1 − bk_A2) + p_B(bk_B2 − ak_B1) = [(ac1 − bc2) + (bc2 − ac1)]/Z = 0.

Hence m_B = −m_A. A hop from B to A changes x by −a over saddle 1 and by +b over saddle 2, so

dm_A/dt = −(k_A1 + k_A2)m_A + k_B1(m_B − ap_B) + k_B2(m_B + bp_B).

Inserting m_B = −m_A and p_Bk_Bs = c_s/Z, and writing g = c1a − c2b, gives

dm_A/dt = −λm_A − g/Z,
λ = (c1 + c2)(1/w_A + 1/w_B).

With m_A = 0 at the start, the solution is

m_A = −[g/(Zλ)](1 − exp(−λt)).

A hop of length d changes x² by 2xd + d². The mean velocities on the two sites are g/w_A and −g/w_B, so

d⟨x²⟩/dt = 2D0 + 2g(1/w_A + 1/w_B)m_A,
D0 = (c1a² + c2b²)/Z.

Substituting m_A and λ, the second term becomes

−2g²(1 − exp(−λt))/[Z(c1 + c2)].

At long times the right-hand side is 2D0 − 2g²/[Z(c1 + c2)]. The identity

(c1 + c2)(c1a² + c2b²) − (c1a − c2b)² = c1c2(a + b)²

shows that this equals 2L²c1c2/[Z(c1 + c2)] = 2D, which confirms the diffusivity by a second route. Integration over time gives

⟨x²⟩ = 2Dt + 2(D0 − D)(1 − exp(−λt))/λ.

The short-time diffusivity D0 adds the contributions of the saddles as if they were in parallel, so the easy one dominates when c1a² ≫ c2b². The long-time diffusivity adds their resistances in series, so the hard one dominates. A probe of fast local motion and a probe of long-range transport thus see different barriers in the same chain.

For numbers, take E_A = 0, E_B = 0.15 eV, S1 = 0.60 eV, S2 = 0.85 eV, a = 0.24 nm, b = 0.28 nm and both attempt frequencies 10 THz. These are round values assumed for illustration, with a doubly charged oxygen vacancy in ferroelectric orthorhombic hafnia in mind, a crystal that has two inequivalent oxygen sites. They are not barriers computed or measured for a particular film. At 300 K, kT = 0.02585 eV and

w_B = 3.021×10⁻³, c1 = 832.6 s⁻¹, c2 = 0.05256 s⁻¹.

With L² = (0.52 nm)² = 2.704×10⁻¹⁵ cm²,

D_low = 2.704×10⁻¹⁵ × 0.05256 = 1.42×10⁻¹⁶ cm²/s.

The correction brackets are 1.00302 for the sites and 1.00006 for the saddles, so D differs from D_low by 0.3 per cent of D_low and is also 1.42×10⁻¹⁶ cm²/s, or 1.42×10⁻²⁰ m²/s. The mean time to move 10.4 nm in either direction, twenty cells, is

τ = (10.4×10⁻⁷ cm)²/(2 × 1.417×10⁻¹⁶ cm²/s) = 3.8×10³ s,

about an hour.

The largest barrier met in a single hop is 0.85 eV, from A over saddle 2. From B the same saddle costs 0.70 eV, and that hop runs at 17.4 s⁻¹ instead of 0.0526 s⁻¹. The vacancy is on B for a fraction 0.00301 of the time, however, and

0.00301 × 17.4 s⁻¹ = 0.0524 s⁻¹ = 0.997 × 0.0526 s⁻¹.

Both directions of crossing therefore contribute equally, and the 0.15 eV needed to reach B restores the full 0.85 eV. Once on B, the vacancy returns over saddle 1 at 2.76×10⁵ s⁻¹, so it nearly always goes back before it can go on.

Raising saddle 2 by 0.05 eV, with all else fixed, multiplies D at 300 K by 0.145. Raising saddle 1 by the same amount multiplies it by 0.9996. The activation energy is 0.850 eV. At 673 K the lower saddle holds 1.3 per cent of the resistance and E_act is 0.836 eV; at 1000 K the figures are 5.2 per cent and 0.815 eV. Thus even at 1000 K the higher saddle dominates, although D is 19 per cent below D_low, mostly because site B is more often occupied. The 1000 K values are the least secure, since the smallest barrier is then 5.2 kT, against 17.4 kT at 300 K. The model also leaves out any phase change of a real film on heating. With equal attempt frequencies the lower saddle would reach a 10 per cent share at 1320 K. If ν1 were a hundred times smaller than ν2, the shares would already be equal at T* = 630 K.

The short-time diffusivity at 300 K is D0 = 4.8×10⁻¹³ cm²/s, about 3400 times D. This fast motion leads nowhere: its contribution to ⟨x²⟩ levels off with the time constant 1/λ = 3.6 μs, at an offset of 3.46×10⁻⁴ nm². Long-range diffusion, with D = 0.01417 nm²/s, adds as much after

t = 3.46×10⁻⁴/(2 × 0.01417) = 0.012 s.

Well after the first of these times and well before the second, the mean square displacement is nearly flat.

A memory capacitor departs from the ideal chain in several ways, and the first is the field. Let a force qF act along +x, and let each saddle lie midway between its sites. Rightward hops of length d gain the factor exp(qFd/2kT), and leftward hops gain its inverse. Call the modified rates r1 (A to B) and l1 (B to A) over saddle 1, and r2 (B to A) and l2 (A to B) over saddle 2. The escape rates are Γ_A = r1 + l2 and Γ_B = l1 + r2, with sum Γ. Stationarity requires P_AΓ_A = P_BΓ_B, so P_A = Γ_B/Γ and P_B = Γ_A/Γ. The net flow over saddle 1 is

J = P_Ar1 − P_Bl1 = [(l1 + r2)r1 − (r1 + l2)l1]/Γ = (r1r2 − l1l2)/Γ.

The same flow crosses saddle 2, so the drift velocity is v = LJ. With f = qFL/kT,

v = 2L sinh(f/2) c1c2/(w_Aw_BΓ).

For small f, 2 sinh(f/2) → f and Γ → λ. Since w_Aw_Bλ = (c1 + c2)Z, this gives v → fD/L = qFD/kT, the Einstein relation.

For a charge of +2e and a field of 1 MV/cm, roughly the size of a coercive field in hafnia, qFL = 0.104 eV and f = 4.0 at 300 K. Linear response needs a field well below 0.25 MV/cm, where f = 1. At 1 MV/cm the drift is 4.5 times the linear estimate along +x and 0.72 times along −x. The asymmetry follows from the geometry. Starting from A, the top of saddle 2 lies a + b/2 away to the right but b/2 away to the left, so the field lowers it by an extra qFa in the first case. Without lesser terms this predicts a velocity ratio of exp(qFa/kT) = exp(4.023 × 0.24/0.52) = 6.4; the full formula gives 4.541/0.723 = 6.3. These figures depend on where saddle 2 lies: moving it by a tenth of b towards +x multiplies the first drift by about exp(0.1qFb/kT) = 1.24 and divides the second by the same factor. They also assume a fixed polarization. A field of this size may reverse it, and if the reversal inverts the chain, the values for +x and −x change places.

Dopants can have a much larger effect. Suppose that one A site in N cells is deeper by a binding energy E_b, with all saddles unchanged. In the general chain formula L_tot² and the sum of resistances give N²L² and NR, while the sum of weights becomes NZ + w_A[exp(E_b/kT) − 1]. Hence D is divided by

1 + p_A[exp(E_b/kT) − 1]/N.

For E_b = 0.30 eV and N = 50, assumed round values, the divisor at 300 K is about 2200. This holds for a single vacancy over distances much longer than the trap spacing, here 26 nm. Over 10.4 nm the factor applies only to the mean time averaged over trap positions. A vacancy with no trap within reach is not slowed at all, and one that starts d cells from a trap, with d < 20, meets it before leaving with probability 20/(20 + d). For equally likely trap positions only about 54 per cent of vacancies meet a trap, and their long delays set the average. Equal weighting describes vacancies placed without regard to the traps. A vacancy that has had time to equilibrate starts in the trap with probability 0.9995; the trap then lies at the source, where y = nR/2, and the mean time is multiplied by 1 + p_A[exp(E_b/kT) − 1]/n, about 5500 for n = 20. Nor does the formula cover several vacancies at once. Where they cannot pass one another, as on a single chain, a vacancy held in a trap also blocks the others, so filling the traps need not make the reduction smaller.

A real crystal also offers paths in three dimensions. If a second saddle of 0.75 eV, with the same attempt frequency, joined the same two sites as saddle 2, its c would add to c2 and D at 300 K would rise by a factor of 49. The controlling saddle is then the highest one on the easiest continuous path, not the highest one in the crystal.

Vacancies also repel one another. At an assumed density of 10²⁰ cm⁻³ the cube root of the volume per vacancy is 2.15 nm. With a relative permittivity of 30, the unscreened energy of two doubly charged vacancies at that distance is 0.089 eV, or 3.4 kT at 300 K. Randomly placed vacancies would often have closer neighbours and larger energies. The pair energy is the relevant scale only if the vacancy charge is compensated, for example by acceptors or trapped electrons. Uncompensated, this density in a 10.4 nm film between grounded electrodes would give a field of about 6 MV/cm at the faces, several times the coercive field, and an energy of about 3 eV for a vacancy at the centre. The single-vacancy result is then a starting point at best. Tunnelling is a smaller matter here: for a parabolic barrier with a frequency of 10 THz, averaging the transmission over thermal energies raises the rate at 300 K by a factor of about 1.12. In one dimension, quantisation of a 10 THz vibration in the well adds a factor sinh(u/2)/(u/2) = 1.11, with u = hν/kT = 1.6, so that the two together give about 1.24.

For a displacement of 10.4 nm in either direction, comparable to the thickness of a thin hafnia film, the model gives a mean zero-field time of an hour at 300 K, 18 s at 85 °C and 50 μs at 400 °C. At 300 K a field of 1 MV/cm would shorten the hour to about 21 s along +x and 130 s along −x, for the midway saddles and fixed polarization assumed above. All these times should be read as orders of magnitude at most. An error of 0.1 eV in the controlling barrier alone changes D at 300 K by exp(0.1/0.02585) ≈ 48, and the barriers also depend on the charge state of the vacancy. Of the departures from the ideal chain whose effect on D or on the times was evaluated above, which leaves out the interaction between vacancies, trapping by dopants has the largest effect on the averages: for the binding assumed here, it lowers the long-range diffusivity, and raises the mean time averaged over trap positions, by three orders of magnitude. Lowering the easy saddle would not slow or speed long-range transport noticeably under the stated conditions; changing the higher saddle, the depth of the lower site or the trapping would. The numerical output lists the values at each temperature.

Numbers as computed

```
Site energies A, B: 0.00, 0.15 eV
Saddle energies 1, 2: 0.60, 0.85 eV
Distances a, b, cell L: 0.24, 0.28, 0.52 nm
Attempt frequency, both saddles: 10.0 THz
kT at 300 K: 0.02585 eV
Weights wA, wB at 300 K: 1.0000, 3.0207e-03
Occupations pA, pB at 300 K: 0.99699, 0.00301
c1, c2 at 300 K: 8.3261e+02, 5.2557e-02 1/s
Hop from A over saddle 1: barrier 0.60 eV, rate at 300 K 8.3261e+02 1/s
Hop from A over saddle 2: barrier 0.85 eV, rate at 300 K 5.2557e-02 1/s
Hop from B over saddle 1: barrier 0.45 eV, rate at 300 K 2.7563e+05 1/s
Hop from B over saddle 2: barrier 0.70 eV, rate at 300 K 1.7399e+01 1/s
T = 300.00 K: D = 1.4168e-16 cm2/s, D/D_low = 0.99693
  saddle shares x1, x2 = 6.312e-05, 0.99994; E_act = 0.8495 eV
  mean time to reach +/-10.4 nm = 3.8171e+03 s
T = 358.15 K: D = 2.9348e-14 cm2/s, D/D_low = 0.99201
  saddle shares x1, x2 = 3.034e-04, 0.99970; E_act = 0.8488 eV
  mean time to reach +/-10.4 nm = 1.8427e+01 s
T = 673.15 K: D = 1.0736e-08 cm2/s, D/D_low = 0.91762
  saddle shares x1, x2 = 1.326e-02, 0.98674; E_act = 0.8362 eV
  mean time to reach +/-10.4 nm = 5.0373e-05 s
T = 1000.00 K: D = 1.1344e-06 cm2/s, D/D_low = 0.80645
  saddle shares x1, x2 = 5.210e-02, 0.94790; E_act = 0.8146 eV
  mean time to reach +/-10.4 nm = 4.7672e-07 s
D at 300 K in SI: 1.4168e-20 m2/s
D_low at 300 K: 1.4211e-16 cm2/s
D factor at 300 K if saddle 1 rises 0.05 eV: 0.99963
D factor at 300 K if saddle 2 rises 0.05 eV: 0.14456
Short-time D0 at 300 K: 4.7818e-13 cm2/s
Ratio D0/D at 300 K: 3375.2
Relaxation rate lambda at 300 K: 2.7648e+05 1/s
Local rattling offset in <x^2>, 300 K: 3.4580e-04 nm2
Low-saddle share reaches 10 percent at: 1320 K
Equal shares if nu2/nu1 = 100: T* = 630 K
Dopant binding: 0.30 eV, one deep A site in 50 cells
Dopant trapping divides D at 300 K by: 2186.2
Bypass saddle at 0.75 eV multiplies D by: 48.7
Vacancy charge: +2 e; field: 1.0 MV/cm
Field energy per cell qFL: 0.1040 eV
qFL/kT at 300 K: 4.023
Field where qFL = kT, 300 K: 0.249 MV/cm
Drift / linear drift, field along +x: 4.541
Drift / linear drift, field along -x: 0.723
Vacancy density: 1.0e+20 1/cm3; permittivity 30
Mean spacing: 2.15 nm; unscreened repulsion: 0.0891 eV
Tunnelling factor at 300 K, 10 THz barrier: 1.1152
Smallest barrier/kT at 300, 1000 K: 17.41, 5.22
```
